# Mean and characteristic lifetime of a low-k dielectric with Weibull slope 1.5

## Question

Test structures made of a porous SiCOH-type low-k dielectric between copper lines are held at constant voltage until they break down. The stress is 12 V across a spacing of 30 nm, at 398 K. Assume that the structures are nominally identical, that they fail independently, and that the fraction surviving at time \(t\ge 0\) is

\[
R(t)=\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],\qquad \beta=1.5,\quad \eta=100\ \text{h}.
\]

Here \(\eta\) is the characteristic lifetime and \(\beta\) the Weibull slope. The gamma function is defined for \(z>0\) by

\[
\Gamma(z)=\int_0^\infty x^{z-1}e^{-x}\,dx .
\]

**(a)** Express the mean lifetime through \(\eta\), \(\beta\) and the gamma function.

**(b)** Without using tabulated values of the gamma function, show that the mean lifetime is 0.903 times the characteristic lifetime, to three digits. Split the integral at \(x=5\) and bound the error of each part.

**(c)** Find the mean and median lifetimes, and the fractions failed at \(\eta\) and at the mean.

**(d)** For which slopes is the mean shorter than \(\eta\)? How sensitive is the ratio to an error in the slope?

**(e)** Suppose that the spacing varies between structures with a standard deviation of 0.5 nm, and that \(\eta\propto e^{-\gamma E}\), where \(E\) is the field and \(\gamma=4\) cm/MV. Estimate the effect on the mean, on the time at which 63.2 % have failed, and on their ratio.

**(f)** Discuss the effects of a finite sample, a larger area, a temperature error, and the move from test to use conditions.

## Model answers

### (a) The mean as a gamma function

The probability density of the lifetime is the rate at which the surviving fraction falls, \(f(t)=-dR/dt\). Integration by parts gives

\[
\langle t\rangle=\int_0^\infty t f(t)\,dt
=-\Big[tR(t)\Big]_0^\infty+\int_0^\infty R(t)\,dt .
\]

The bracket vanishes at \(t=0\) because of the factor \(t\), and at infinity because the exponential falls faster than \(t\) grows. The mean is therefore the area under the survival curve.

Now put \(x=(t/\eta)^\beta\). Then \(t=\eta x^{1/\beta}\) and \(dt=(\eta/\beta)x^{1/\beta-1}dx\), so that

\[
\langle t\rangle=\frac{\eta}{\beta}\int_0^\infty x^{1/\beta-1}e^{-x}\,dx
=\eta\,\frac1\beta\,\Gamma\!\left(\frac1\beta\right).
\]

The factor \(1/\beta\) can be absorbed. For \(z>0\), integration by parts gives

\[
\Gamma(z+1)=\int_0^\infty x^z e^{-x}dx
=\Big[-x^z e^{-x}\Big]_0^\infty+z\int_0^\infty x^{z-1}e^{-x}dx
=z\,\Gamma(z).
\]

With \(z=1/\beta\),

\[
\boxed{\langle t\rangle=\eta\,\Gamma\!\left(1+\frac1\beta\right)}
\]

For \(\beta=3/2\) the argument is \(1+2/3=5/3\). The ratio \(\langle t\rangle/\eta\) depends on the slope alone, so the stress conditions can alter it only by altering the slope or the form of the distribution.

### (b) Evaluation of \(\Gamma(5/3)\)

Write \(a=5/3\) and \(X=5\), and split the integral into a lower part \(L(a)\) and a tail \(U\):

\[
\Gamma(a)=L(a)+U,\qquad
L(a)=\int_0^X x^{a-1}e^{-x}dx,\qquad
U=\int_X^\infty x^{a-1}e^{-x}dx .
\]

**Lower part.** Integrate the power and differentiate the exponential:

\[
L(a)=\left[\frac{x^a}{a}e^{-x}\right]_0^X+\frac1a\int_0^X x^a e^{-x}dx
=\frac{X^a e^{-X}}{a}+\frac{L(a+1)}{a}.
\]

Applying the same step to \(L(a+1)\), then to \(L(a+2)\), and so on, produces the sum \(T_0+T_1+T_2+\dots\) with

\[
T_0=\frac{X^a e^{-X}}{a},\qquad
T_{n+1}=T_n\,\frac{X}{a+n+1}=T_n\,\frac{15}{3n+8}.
\]

After \(N\) steps the part not yet expanded is \(L(a+N)/[a(a+1)\cdots(a+N-1)]\). Since \(e^{-x}\le1\), we have \(L(a+N)\le X^{a+N}/(a+N)\). The unexpanded part is thus at most \(X^{a+N}/[a(a+1)\cdots(a+N)]\). Raising \(N\) by one multiplies this bound by \(X/(a+N+1)\), which tends to zero, so the bound itself tends to zero and the series converges to \(L(a)\).

The starting values are \(5^{5/3}=14.620089\) and \(e^{-5}=0.00673795\), so

\[
T_0=\tfrac35(14.620089)(0.00673795)=0.0591056 .
\]

The recurrence then gives

- \(T_0\) to \(T_3\): 0.0591056, 0.1108231, 0.1511223, 0.1619168
- \(T_4\) to \(T_7\): 0.1428678, 0.1071508, 0.0698810, 0.0403159
- \(T_8\) to \(T_{11}\): 0.0208531, 0.0097749, 0.0041892, 0.0016536
- \(T_{12}\) to \(T_{15}\): 0.0006050, 0.0002062, 0.0000658, 0.0000197

Their sum, taken before the terms are rounded, is 0.8805510.

All omitted terms are positive, so this sum is a lower bound on \(L(a)\). The first omitted term is \(T_{16}=0.0000056\), and the next is smaller by the factor \(15/56=0.2679\). Later ratios are smaller still. The omitted terms therefore add up to less than a geometric series:

\[
0<L(a)-0.8805510<\frac{T_{16}}{1-0.2679}=0.0000076 .
\]

**Tail.** Here the exponential is integrated and the power differentiated, because the power varies slowly compared with the exponential:

\[
U=X^{2/3}e^{-X}+\frac23\int_X^\infty x^{-1/3}e^{-x}dx .
\]

A second integration by parts gives

\[
\int_X^\infty x^{-1/3}e^{-x}dx
=X^{-1/3}e^{-X}-\frac13\int_X^\infty x^{-4/3}e^{-x}dx .
\]

The last integral is positive. It is also smaller than \(X^{-4/3}e^{-X}\), because \(x^{-4/3}<X^{-4/3}\) for \(x>X\). Inserting these two limits gives

\[
X^{2/3}e^{-X}\left(1+\frac{2}{3X}-\frac{2}{9X^2}\right)
<U<
X^{2/3}e^{-X}\left(1+\frac{2}{3X}\right).
\]

At \(X=5\) the prefactor is \(2.924018\times0.00673795=0.0197019\), and the brackets are 1.124444 and 1.133333. Hence

\[
0.0221537<U<0.0223288 .
\]

**Both parts.** Adding the lower bounds, and then the upper bounds,

\[
0.8805510+0.0221537<\Gamma(5/3)<0.8805510+0.0000076+0.0223288,
\]

\[
0.9027<\Gamma(5/3)<0.9029 .
\]

Every number in this interval rounds to 0.903, and therefore

\[
\boxed{\langle t\rangle=0.903\,\eta\qquad(\beta=1.5)}
\]

The uncertainty comes almost entirely from the tail. Direct numerical integration of \(tf(t)\) gives \(\langle t\rangle/\eta=0.902745\), which lies inside the interval.

### (c) Four numbers for the test structures

The mean lifetime is

\[
\langle t\rangle=0.9027\times100\ \text{h}=90.3\ \text{h}=3.76\ \text{days}.
\]

The median \(t_{50}\) satisfies \(R(t_{50})=1/2\), or \((t_{50}/\eta)^\beta=\ln2\). Thus

\[
t_{50}=\eta(\ln2)^{1/\beta}=100\ \text{h}\times(\ln2)^{2/3}=78.3\ \text{h}.
\]

At \(t=\eta\) the survival is \(e^{-1}\) whatever the slope, so the failed fraction is \(1-e^{-1}=63.2\,\%\). At the mean it is

\[
1-\exp\!\left[-(0.9027)^{1.5}\right]=57.6\,\% .
\]

The mean is thus not the time by which half the structures have failed. It exceeds the median because the distribution has a long tail towards late failures, and these weigh heavily in an average of times. For this slope it still falls short of \(\eta\).

### (d) Other slopes

At \(\beta=1\) the survival is a simple exponential, and the mean equals \(\eta\) because \(\Gamma(2)=1\cdot\Gamma(1)=1\). When \(\beta\to\infty\) the argument tends to 1, and the mean again approaches \(\eta\), since all structures then fail near the same time.

Between these limits the sign of the difference follows from the curvature of the gamma function. Differentiating twice under the integral,

\[
\Gamma''(z)=\int_0^\infty(\ln x)^2x^{z-1}e^{-x}dx>0 .
\]

The curve is convex and passes through 1 at both \(z=1\) and \(z=2\). It lies below 1 between these points and above 1 for \(z>2\). With \(z=1+1/\beta\), the mean is shorter than \(\eta\) for every finite \(\beta>1\), and longer than \(\eta\) for \(\beta<1\). For example, \(\beta=1/2\) gives \(\Gamma(3)=2\), a mean of twice the characteristic lifetime.

Numerical integration of the survival curve gives ratios of 0.941 for \(\beta=1.2\) and 0.889 for \(\beta=1.8\). An error of 0.3 in the slope, which is 20 % of 1.5, therefore raises the ratio by about 4 % if the slope is lower, and reduces it by about 1.5 % if the slope is higher. The third digit of 0.903 has meaning only when the slope is taken as given.

### (e) Variation of the line spacing

The nominal field is \(E_0=12\ \text{V}/30\ \text{nm}=0.4\ \text{V/nm}=4.0\) MV/cm. At fixed voltage, a structure with spacing \(s=s_0(1+q)\), where \(s_0=30\) nm, has the field \(E_0/(1+q)\). Its characteristic lifetime is \(\eta e^{y}\), with

\[
y=\gamma E_0\left(1-\frac1{1+q}\right)\approx16\,(q-q^2).
\]

For a normal distribution of spacings, \(\langle q\rangle=0\) and \(\langle q^2\rangle=(0.5/30)^2=2.78\times10^{-4}\).

**Mean.** Each structure has mean lifetime \(\Gamma(5/3)\,\eta e^y\). To second order in \(q\),

\[
\langle e^y\rangle\approx1+\langle y\rangle+\tfrac12\langle y^2\rangle
=1-16\langle q^2\rangle+128\langle q^2\rangle=1.031 .
\]

The mean rises to \(90.3\ \text{h}\times1.031=93.1\) h. Wide gaps lengthen life by more than narrow gaps shorten it.

**Time to 63.2 % failed.** Let \(\ell=\ln(t/\eta)\). The surviving fraction of the whole population is the average of \(g(\ell-y)\), where \(g(u)=\exp(-e^{\beta u})\). Its derivatives are

\[
g'=-\beta e^{\beta u}g,\qquad
g''=\beta^2\left(e^{2\beta u}-e^{\beta u}\right)g .
\]

At \(u=0\) the second derivative vanishes, so the variance of \(y\) has no effect at this order. What remains is

\[
\langle g(\ell-y)\rangle\approx e^{-1}-\beta e^{-1}(\ell-\langle y\rangle).
\]

Setting this equal to \(e^{-1}\) gives \(\ell=\langle y\rangle=-16\langle q^2\rangle=-0.0044\), or a time of 99.6 h. This shows that the shift is small but does not fix its size. The spread that matters is that of \(\beta y\), about \(1.5\times16\times(0.5/30)=0.4\). The omitted third- and fourth-order terms, with \(g'''(0)=\beta^3e^{-1}\) and \(g''''(0)=\beta^4e^{-1}\), add about \(+0.001\) and \(+0.002\) to \(\ell\), which is comparable with the term kept. The unexpanded average below gives \(\ell=-0.0020\).

The estimated ratio is \(93.1/99.6=0.935\). Averaging over the normal distribution numerically, by Gauss–Hermite quadrature with all nodes within about 6 nm of \(s_0\) (the distribution must be cut off at positive spacings, since \(e^y\) diverges as \(s\to0\) from below) and without expanding in \(q\), gives a mean of 93.1 h, a 63.2 % time of 99.8 h and a ratio of 0.933. The ratio is thus about 3 % above 0.903. A mixture of Weibull populations with different \(\eta\) is in general not itself a Weibull population, and the formula of part (a) applies to each spacing separately. If the slope of 1.5 had been fitted to the whole population, it would already reflect this spread, and adding the spread again would count it twice. A maximum-likelihood Weibull fit to the mixture above gives a slope of about 1.38, for which \(\Gamma(1+1/\beta)=0.914\); this recovers only about a third of the shift from 0.903 to 0.933.

### (f) From the formula to a real dielectric

**Finite sample.** The standard deviation of the lifetimes, from numerical integration of \(t^2f(t)\) and subtraction of the squared mean, is 61.3 h. The average over 30 independent structures has a standard error of \(61.3/\sqrt{30}=11.2\) h, which is 12 % of the mean. Even if \(\eta\) were known exactly from elsewhere, the mean of such a sample could not confirm the ratio to three digits.

**Area.** Let a larger structure consist of \(N\) independent equal areas and fail when the first of them fails. Its survival is

\[
R(t)^N=\exp\!\left[-N\left(\frac t\eta\right)^\beta\right]
=\exp\!\left[-\left(\frac{t}{\eta N^{-1/\beta}}\right)^\beta\right].
\]

This is again a Weibull law with the same slope. For \(N=1000\) the characteristic lifetime falls by \(1000^{2/3}=100\), from 100 h to 1 h, and the mean falls to 0.903 h. The ratio is unchanged.

**Temperature error.** Assume \(\eta\propto\exp(E_a/kT)\) with \(E_a=0.7\) eV, where \(k\) is the Boltzmann constant. At fixed field, structures that are all 2 K hotter than intended lose

\[
1-\exp\!\left[-\frac{E_a}{k}\left(\frac1{398\ \text{K}}-\frac1{400\ \text{K}}\right)\right]=9.7\,\%
\]

of their lifetime. Both \(\eta\) and the mean shrink by this factor, so the ratio survives.

**Conditions of use.** Take 0.9 V across the same 30 nm, or 0.30 MV/cm, at 378 K. If \(E_a\) does not depend on the field, cooling from 398 K to 378 K lengthens life by a factor of 2.94. This assumption fails in the thermochemical form of the exponential field law, where \(\gamma\propto1/T\): there \(E_a\) at 0.30 MV/cm is larger by \(14.8\,kT=0.51\) eV, and the cooling factor at the use field is 6.4. The assumed field law contributes \(e^{4\times(4.0-0.3)}=e^{14.8}=2.7\times10^6\). This second factor extends an exponential law far below the stress field, and another law that agrees near 4 MV/cm could give a very different lifetime. For example, \(\eta\propto e^{-16\sqrt E}\) with \(E\) in MV/cm has the same slope at 4 MV/cm but gives a factor of \(1.2\times10^{10}\). The ratio 0.903 carries over to use conditions if the lifetimes there still follow a Weibull law with slope 1.5.

**Comparison with real structures.** The field, temperature and spacing in this example were chosen to resemble those of an accelerated test. The values of \(\eta\), \(\beta\), \(\gamma\) and \(E_a\) are round choices, not measurements on a particular film. In real lines the spacing varies. If it differs from structure to structure, as in part (e), the spread chosen there moves the ratio from 0.903 to 0.933. Variation along the lines inside a structure acts differently. If the parts of a structure fail independently, with characteristic lifetimes \(\eta_i\) and the same slope, and the first failure ends the test, the survival is the product \(\exp[-t^\beta\sum_i\eta_i^{-\beta}]\). This is again a Weibull law with slope \(\beta\), and if the sum is the same for every structure, the ratio stays at 0.903. The characteristic lifetime itself is lowered, because the narrow places weigh most in the sum; for many parts with the spread of part (e) it falls by about 6 %. A failure-free delay \(t_0\) would also matter. If the Weibull law held for \(t-t_0\), the mean would be \(t_0+0.903\,\eta\) and the 63.2 % time \(t_0+\eta\), and their ratio would lie closer to 1.

Numbers in the example were calculated in double precision.
